# Why a downhill tilt current leads to Edwards-Wilkinson growth: a program that tests the result

```python
"""
Result under test: in a conserved solid-on-solid growth model the stationary
mass current J(m) on a substrate of mean slope m fixes nu = -J'(0).  If nu > 0
(downhill current) the surface obeys the Edwards-Wilkinson (EW) equation
    dh/dt = F + nu h_xx + noise of strength F
at long times, so that nu, measured on TILTED substrates, predicts for FLAT ones
    slope spectrum            F/(2 nu)             for k -> 0
    decay rate of mode k      nu k^2
    squared width             F sqrt(t/(2 pi nu))  in a wide system.
Units: lattice spacing, layer, and monolayer (ML) of deposition time; F = 1.
h: height, s_i = h_(i+1) - h_i: slope, k: wave number, kappa: coefficient of
the fourth-order smoothing term -kappa h_xxxx.
"""
import numpy as np
import sympy as sp

FLUX = 1.0
SAMPLE_EVERY = 4          # ML between stored spectra


def choose_hop(gain_left, gain_right, coin):
    """Hop to the better neighbour if it beats the landing site; coin breaks ties."""
    direction = np.sign(2 * (gain_right - gain_left) + coin)
    return direction * (np.maximum(gain_left, gain_right) > 0)


def lowest_site_rule(slopes, base, site, coin, mask):
    """Family model: settle on the lowest of three columns."""
    left = slopes.take(base + ((site - 1) & mask))
    right = slopes.take(base + site)
    return choose_hop(left, -right, coin)


def curvature_rule(slopes, base, site, coin, mask):
    """Control: settle where the local curvature is largest."""
    s_m2 = slopes.take(base + ((site - 2) & mask))
    s_m1 = slopes.take(base + ((site - 1) & mask))
    s_0 = slopes.take(base + site)
    s_p1 = slopes.take(base + ((site + 1) & mask))
    here = s_0 - s_m1
    return choose_hop(s_m1 - s_m2 - here, s_p1 - s_0 - here, coin)


def staircase(length, steps):
    slopes = np.zeros(length, dtype=np.int64)
    if steps:
        slopes[::length // steps] = 1
    return slopes


def simulate(rule, length, groups, burn, measure, seed):
    """groups: list of (number of copies, number of steps); the first is flat.
    Returns the current of each copy and the slope spectra of the flat copies."""
    rng = np.random.default_rng(seed)
    mask = length - 1     # length is a power of two
    slopes = np.concatenate([np.tile(staircase(length, steps), copies)
                             for copies, steps in groups])
    total = sum(copies for copies, _ in groups)
    flat = groups[0][0]
    base = np.arange(total) * length
    travelled = np.zeros(total, dtype=np.int64)
    spectra = []
    for layer in range(1, burn + measure + 1):
        draws = rng.integers(0, 2 * length, size=(length, total))
        sites = draws >> 1
        coins = 2 * (draws & 1) - 1
        for site, coin in zip(sites, coins):
            hop = rule(slopes, base, site, coin, mask)
            final = (site + hop) & mask
            slopes[base + final] -= 1
            slopes[base + ((final - 1) & mask)] += 1
            travelled += hop
        if layer == burn:
            travelled[:] = 0
        if layer % SAMPLE_EVERY == 0:
            block = slopes[:flat * length].reshape(flat, length)
            spectra.append(np.fft.rfft(block, axis=1).astype(np.complex64))
    current = FLUX * travelled / (measure * length)
    return current, np.array(spectra)


def mean_error(values):
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


# ---------- Family model: current on tilted substrates ----------
L, BURN, MEASURE = 64, 300, 300
N_FLAT, N_TILT = 2000, 400
current, spectra = simulate(lowest_site_rule, L,
                            [(N_FLAT, 0), (N_TILT, 4), (N_TILT, 8)],
                            BURN, MEASURE, seed=11)
m1, m2 = 4 / L, 8 / L
J0, J0_err = mean_error(current[:N_FLAT])
J1, J1_err = mean_error(current[N_FLAT:N_FLAT + N_TILT])
J2, J2_err = mean_error(current[N_FLAT + N_TILT:])
assert abs(J0) < 5 * J0_err                      # mirror symmetry
assert J1 < -10 * J1_err and J2 < -10 * J2_err   # downhill
# J is odd, so -J/m = nu + const*m^2; remove the m^2 part
nu = (4 * (-J1 / m1) - (-J2 / m2)) / 3
nu_err = np.hypot(4 * J1_err / m1, J2_err / m2) / 3

# Current of a perfect staircase, every landing site counted once
all_sites = np.arange(L)
J_fresh = FLUX * lowest_site_rule(staircase(L, 4), 0, all_sites,
                                  np.ones(L, dtype=np.int64), L - 1).mean()
nu_fresh = -J_fresh / m1

# ---------- Flat substrates: stationary slope spectrum ----------
wave = 2 * np.pi * np.arange(L // 2 + 1) / L
k2 = 2 - 2 * np.cos(wave)                        # lattice form of k^2
late = spectra[BURN // SAMPLE_EVERY:]
power = (np.abs(late) ** 2).mean(axis=0) / L     # per copy, per mode
S = power.mean(axis=0)
S_err = power.std(axis=0, ddof=1) / np.sqrt(N_FLAT)
S_pred = FLUX / (2 * nu)
ratio_S = S / S_pred
ratio_S_err = ratio_S * np.hypot(S_err / np.maximum(S, 1e-12), nu_err / nu)
# 0.08 allows for corrections of relative order k and 1/L at finite size
assert abs(ratio_S[1] - 1) < 4 * ratio_S_err[1] + 0.08

# ---------- Flat substrates: decay rates of the slowest modes ----------


def decay_rate(mode, lag_layers):
    lag = lag_layers // SAMPLE_EVERY
    amp = late[:, :, mode]
    cross = (amp[:-lag] * amp[lag:].conj()).real.mean(axis=0)
    norm = 0.5 * ((np.abs(amp[:-lag]) ** 2).mean(axis=0)
                  + (np.abs(amp[lag:]) ** 2).mean(axis=0))
    rate = -np.log(cross.mean() / norm.mean()) / lag_layers
    parts = [-np.log(c.mean() / n.mean()) / lag_layers
             for c, n in zip(np.split(cross, 10), np.split(norm, 10))]
    return rate, np.std(parts, ddof=1) / np.sqrt(10)


rate1, rate1_err = decay_rate(1, 60)
rate2, rate2_err = decay_rate(2, 16)
pred1, pred2 = nu * k2[1], nu * k2[2]
for rate, err, pred in ((rate1, rate1_err, pred1), (rate2, rate2_err, pred2)):
    assert abs(rate / pred - 1) < 4 * err / pred + 0.08   # finite k, as above
z_measured = np.log(rate2 / rate1) / np.log(wave[2] / wave[1])
z_err = np.hypot(rate1_err / rate1, rate2_err / rate2) / np.log(2)
assert abs(z_measured - 2) < 4 * z_err + 0.12

# ---------- Flat substrates: growth of the width ----------
weight = np.full(L // 2 + 1, 2.0)
weight[0], weight[-1] = 0.0, 1.0
k2_safe = np.where(k2 > 0, k2, 1.0)


def width2_simulated(t):
    snap = np.abs(spectra[t // SAMPLE_EVERY - 1]) ** 2
    return (snap * weight / k2_safe).sum(axis=1) / L ** 2


def width2_modes(t):
    return (weight * FLUX * -np.expm1(-2 * nu * k2_safe * t)
            / (2 * nu * k2_safe)).sum() / L


T1, T2 = 16, 64
W1, W2 = width2_simulated(T1), width2_simulated(T2)
rise, rise_err = mean_error(W2 - W1)
rise_pred = width2_modes(T2) - width2_modes(T1)
# 0.08: ample margin; the early-time current shifts the predicted rise by only 1-3%
assert abs(rise / rise_pred - 1) < 4 * rise_err / rise_pred + 0.08

# ---------- Control: rules that see only curvature ----------
LC = 16
c_current, c_spectra = simulate(curvature_rule, LC, [(1200, 0), (400, 4)],
                                400, 400, seed=23)
JC, JC_err = mean_error(c_current[1200:])
c_S = (np.abs(c_spectra[400 // SAMPLE_EVERY:]) ** 2).mean(axis=(0, 1)) / LC
c_k2 = 2 - 2 * np.cos(2 * np.pi * np.arange(LC // 2 + 1) / LC)
c_ratio, c_ratio_pred = c_S[1] / c_S[2], c_k2[2] / c_k2[1]
ew_ratio = S[1] / S[2]
assert abs(JC) < 5 * JC_err + 0.001
assert 2.5 < c_ratio < 6.0        # short line: only the strong rise is tested
assert abs(ew_ratio - 1) < 0.15

# ---------- Rescaling powers, from the action of each term ----------
x = sp.symbols('x')
alpha, z, b = sp.Rational(1, 2), 2, 2
terms = {
    'fourth derivative': lambda h: sp.diff(h, x, 4),
    'd2/dx2 of slope^2': lambda h: sp.diff(sp.diff(h, x) ** 2, x, 2),
    'd/dx of slope^3': lambda h: sp.diff(sp.diff(h, x) ** 3, x),
    'slope^2 (KPZ)': lambda h: sp.diff(h, x) ** 2,
}
profile = sp.sin(x) + sp.cos(2 * x) / 3
stretched = b ** alpha * profile.subs(x, x / b)
powers = {}
for name, term in terms.items():
    x0 = 0.37
    change = float(term(stretched).subs(x, b * x0) / term(profile).subs(x, x0))
    powers[name] = float(z - alpha) + np.log(abs(change)) / np.log(b)
assert all((p > 0) == ('KPZ' in name) for name, p in powers.items())

# ---------- Linear theory: amplitude and crossover in a wide system ----------
log_k = np.linspace(-22, 14, 36001)
k_grid = np.exp(log_k)


def width2_wide(t, nu_, kappa_):
    gamma = nu_ * k_grid ** 2 + kappa_ * k_grid ** 4
    integrand = -np.expm1(-2 * gamma * t) / (2 * gamma) * k_grid / np.pi
    return FLUX * integrand.sum() * (log_k[1] - log_k[0])


t_check = 1000.0
wide_integral = width2_wide(t_check, nu, 0.0)
wide_formula = FLUX * np.sqrt(t_check / (2 * np.pi * nu))
assert abs(wide_integral / wide_formula - 1) < 1e-4

nu_weak, kappa_weak = 0.01, 1.0
t_cross = kappa_weak / nu_weak ** 2


def beta_effective(t):
    low, high = (width2_wide(t * f, nu_weak, kappa_weak) for f in (0.99, 1.01))
    return 0.5 * np.log(high / low) / np.log(1.01 / 0.99)


betas = [(f, beta_effective(f * t_cross)) for f in (1e-4, 1.0, 1e4)]
assert abs(betas[0][1] - 3 / 8) < 0.01 and abs(betas[2][1] - 1 / 4) < 0.01

# ---------- Output ----------
print(f"Family model: columns {L}, flat copies {N_FLAT}, copies per tilt {N_TILT}")
print(f"run-in {BURN} ML, measuring time {MEASURE} ML")
print(f"J at m=0: {J0:.5f} +- {J0_err:.5f} atoms/ML")
print(f"J at m={m1:.4f}: {J1:.5f} +- {J1_err:.5f} atoms/ML")
print(f"J at m={m2:.4f}: {J2:.5f} +- {J2_err:.5f} atoms/ML")
print(f"-J/m at the two tilts: {-J1/m1:.4f}, {-J2/m2:.4f} spacing^2/ML")
print(f"nu from tilted copies: {nu:.4f} +- {nu_err:.4f} spacing^2/ML")
print(f"fresh staircase, m={m1:.4f}: J = {J_fresh:.5f} atoms/ML, "
      f"-J/m = {nu_fresh:.4f} spacing^2/ML")
print(f"predicted slope spectrum F/(2 nu): {S_pred:.4f} (lattice units)")
for n in (1, 2, 4, 8):
    print(f"mode {n}, k={wave[n]:.4f}/spacing: slope spectrum {S[n]:.4f}, "
          f"measured/predicted {ratio_S[n]:.3f} +- {ratio_S_err[n]:.3f}")
print(f"mode 1 measured/predicted with fresh-staircase value: "
      f"{S[1]*2*nu_fresh/FLUX:.3f}")
print(f"decay rate mode 1: {rate1:.5f} +- {rate1_err:.5f}, "
      f"predicted {pred1:.5f} per ML")
print(f"decay rate mode 2: {rate2:.5f} +- {rate2_err:.5f}, "
      f"predicted {pred2:.5f} per ML")
print(f"dynamic exponent z from the two rates: {z_measured:.3f} +- {z_err:.3f}")
print(f"W^2 at {T1} ML: {W1.mean():.3f}, at {T2} ML: {W2.mean():.3f} layers^2")
print(f"rise of W^2: {rise:.3f} +- {rise_err:.3f}, "
      f"predicted {rise_pred:.3f} layers^2")
print(f"control (curvature rule), columns {LC}, m={4/LC:.2f}: "
      f"J = {JC:.5f} +- {JC_err:.5f} atoms/ML")
print(f"control: slope spectrum mode 1 / mode 2 = {c_ratio:.3f}, "
      f"1/k^2 law gives {c_ratio_pred:.3f}")
print(f"Family model: slope spectrum mode 1 / mode 2 = {ew_ratio:.3f}, EW gives 1")
for name, p in powers.items():
    print(f"rescaling power of {name}: {p:+.2f}")
print(f"wide system, t={t_check:.0f} ML, measured nu: W^2 = {wide_integral:.3f} "
      f"(integral), {wide_formula:.3f} (formula) layers^2")
print(f"weak current: nu={nu_weak} spacing^2/ML, kappa={kappa_weak} spacing^4/ML, "
      f"crossover time {t_cross:.0f} ML")
for f, beta in betas:
    print(f"effective beta (continuum, no lattice cutoff) at t = {f:g} crossover times: {beta:.4f}")
print("success")
```

It prints:

```
Family model: columns 64, flat copies 2000, copies per tilt 400
run-in 300 ML, measuring time 300 ML
J at m=0: 0.00003 +- 0.00011 atoms/ML
J at m=0.0625: -0.04937 +- 0.00026 atoms/ML
J at m=0.1250: -0.09852 +- 0.00027 atoms/ML
-J/m at the two tilts: 0.7900, 0.7882 spacing^2/ML
nu from tilted copies: 0.7906 +- 0.0056 spacing^2/ML
fresh staircase, m=0.0625: J = -0.06250 atoms/ML, -J/m = 1.0000 spacing^2/ML
predicted slope spectrum F/(2 nu): 0.6325 (lattice units)
mode 1, k=0.0982/spacing: slope spectrum 0.6328, measured/predicted 1.001 +- 0.015
mode 2, k=0.1963/spacing: slope spectrum 0.6306, measured/predicted 0.997 +- 0.010
mode 4, k=0.3927/spacing: slope spectrum 0.6296, measured/predicted 0.996 +- 0.008
mode 8, k=0.7854/spacing: slope spectrum 0.6366, measured/predicted 1.007 +- 0.008
mode 1 measured/predicted with fresh-staircase value: 1.266
decay rate mode 1: 0.00752 +- 0.00012, predicted 0.00761 per ML
decay rate mode 2: 0.03016 +- 0.00030, predicted 0.03038 per ML
dynamic exponent z from the two rates: 2.004 +- 0.026
W^2 at 16 ML: 1.515, at 64 ML: 2.644 layers^2
rise of W^2: 1.128 +- 0.035, predicted 1.047 layers^2
control (curvature rule), columns 16, m=0.25: J = -0.00047 +- 0.00043 atoms/ML
control: slope spectrum mode 1 / mode 2 = 3.603, 1/k^2 law gives 3.848
Family model: slope spectrum mode 1 / mode 2 = 1.004, EW gives 1
rescaling power of fourth derivative: -2.00
rescaling power of d2/dx2 of slope^2: -1.50
rescaling power of d/dx of slope^3: -1.00
rescaling power of slope^2 (KPZ): +0.50
wide system, t=1000 ML, measured nu: W^2 = 14.189 (integral), 14.189 (formula) layers^2
weak current: nu=0.01 spacing^2/ML, kappa=1.0 spacing^4/ML, crossover time 10000 ML
effective beta (continuum, no lattice cutoff) at t = 0.0001 crossover times: 0.3743
effective beta (continuum, no lattice cutoff) at t = 1 crossover times: 0.3268
effective beta (continuum, no lattice cutoff) at t = 10000 crossover times: 0.2516
success
```
